Choosing cells and time steps for a conservative nitride recess calculation

**The situation and the setting**

A thin layer of silicon nitride lies between two silica walls. Hot phosphoric acid removes the nitride from its exposed edge and leaves a slot that grows sideways. The silicon released at the far end must travel back through the slot to the bath. On the way it can raise the silica concentration above saturation, and silica then deposits on the walls that the etch was meant to leave alone. Near the mouth, an undersaturated bath still dissolves them.

A calculation of this process follows the recess on M cells that stretch with the slot, in time steps τ. The user sets M and τ and chooses how the wall thickness is carried by the moving cells. How far can the recess be trusted for a given setting, and what does a closed silicon account prove?

**The model behind the setting**

Let x run from the mouth, x = 0, to the nitride front, x = L(t), and let h be the nitride thickness. The concentration c(x,t) is dissolved silica averaged across the gap. Each wall has gained a silica thickness w(x,t), negative for a loss, so the gap is g = h − 2w. The silicon densities of nitride and silica are N and N_o, in moles per volume.

The walls follow one linear, reversible law with rate constant k and saturation concentration c_s:

N_o ∂w/∂t = k(c − c_s).

Per unit slot width, a fixed slice of unit length holds silicon gc + 2N_o w. With still liquid, only diffusion carries silicon along the slot, with flux −gD ∂c/∂x towards the front. Hence

∂(gc + 2N_o w)/∂t = ∂(gD ∂c/∂x)/∂x.

Inserting the wall law gives

∂(gc)/∂t = ∂(gD ∂c/∂x)/∂x − 2k(c − c_s).

The factor 2 counts the two walls. Liquid flow caused by volume changes in the reaction is left out.

Averaging across the gap needs a condition. For a fixed gap and steady diffusion, a mode of c − c_s in two dimensions is exp(−qx)cos(qy), with y measured from mid-gap. Equating diffusion into the wall at y = h/2 with the wall reaction gives Dq sin(qh/2) = k cos(qh/2). With z = qh/2 and B = kh/(2D), this is

z tan z = B.

Since z tan z = z² + z⁴/3 + …, inversion gives z² = B(1 − B/3 + …). The averaged equation gives q² = 2k/(hD), which is z² = B. Its leading relative error in q² is therefore B/3. The average is justified for B ≪ 1 and gently sloping walls.

**What happens at the front**

The front advances at

V = dL/dt = V0/(1 + c_f/K),

where c_f is the concentration at the front and K sets how strongly silica slows the etch. This is a model rate law.

In a time dt the front releases NhV dt of silicon. The newly opened liquid keeps hc_fV dt, and the rest diffuses towards the mouth:

NhV = hc_fV + hD ∂c/∂x, so D ∂c/∂x = (N − c_f)V at x = L.

The new wall starts with w = 0. Now differentiate the total silicon in the slot. The moving upper limit contributes hc_fV, and the diffusive term contributes its two end values:

d/dt ∫(gc + 2N_o w)dx = hc_fV + h(N − c_f)V − J = NhV − J,

where J = gD ∂c/∂x at x = 0 is the outflow. Integrated over time,

etched + initially dissolved = finally dissolved + net wall gain + total outflow.

**A cell update that keeps the account**

Divide the slot into cells of width Δ = L/M. Face i lies at ξ_iL, with ξ_i = i/M, and moves at ξ_iV. Cell i lies between faces i − 1 and i. Because its faces move,

d/dt ∫w dx = ∫(∂w/∂t)dx + ξ_iVw(x_i) − ξ_{i−1}Vw(x_{i−1}).

Each face sweeps over wall on its front side, so its value of w is taken from the cell there. With primes for values at the end of the step, backward Euler gives

Δ′w′_i − Δw_i = τ[ξ_iVw′_{i+1} − ξ_{i−1}Vw′_i + Δ′k(c′_i − c_s)/N_o].

At the front w′_{M+1} = 0, because the wall there is fresh. The dissolved silica obeys

Δ′g′_ic′_i − Δg_ic_i = τ[F_i − F_{i−1} − 2Δ′k(c′_i − c_s)].

At interior faces,

F_i = ξ_iVg′_{i+1}c′_{i+1} + D(g′_i + g′_{i+1})(c′_{i+1} − c′_i)/(2Δ′).

At the ends,

F_M = NhV,
F_0 = 2Dg′_1(c′_1 − c_b)/Δ′,

where c_b is the bath concentration. The factor 2 in F_0 comes from the half-cell distance to the mouth.

Multiply the wall equation by 2N_o, add the silica equation, and sum over cells. Each interior flux appears once with each sign, and the wall reaction cancels between the two equations. What remains is

change of stored silicon = τ(NhV − F_0).

Since τV = L′ − L, the first term is the silicon in the nitride removed. The account closes to the accuracy of the iteration and of the arithmetic, for any M.

To close the step, apply the front balance over the last half cell:

c_f − c′_M = a(N − c_f), with a = VΔ′/(2D),

so c_f = (c′_M + aN)/(1 + a). A secant iteration adjusts V until it agrees with the etch law.

**What the other wall update loses**

At fixed ξ, the wall also obeys ∂w/∂t = k(c − c_s)/N_o + ξV ∂w/∂x. One may discretize this directly, with ξ taken at the cell centre:

Δ′(w′_i − w_i) = τ[ξ_cV(w′_{i+1} − w′_i) + Δ′k(c′_i − c_s)/N_o].

Sum over cells. The centre values of ξ_c differ by 1/M between neighbours, and the first is 1/(2M), so

Σξ_c(w′_{i+1} − w′_i) = −(1/M)Σw′_i + w′_1/(2M).

Also Δ′ − Δ = τV/M. The change of ΣΔw that the reaction does not account for is therefore

(τV/M)[Σw_i − Σw′_i + w′_1/2].

This is spurious wall material. Over a whole run it is of first order in 1/M and τ. It shrinks on refinement, but at finite M and τ silicon is in general missing or invented. The two terms can have opposite signs and cancel by accident. In the fast-diffusion slot below, with 80 cells, each is about 3 × 10⁻⁴ of the etched silicon at 160 steps, and their sum falls below 10⁻⁶. A small defect in one run therefore does not show that an update is conservative.

**Why M and τ belong together**

The value used at a face lies half a cell towards the front:

w(x_i + Δ/2) = w(x_i) + (Δ/2)∂w/∂x + ….

The extra flux acts like diffusion with coefficient ξVΔ/2, an error of first order in Δ. Backward Euler has the expansion

(w′ − w)/τ = ∂w′/∂t − (τ/2)∂²w′/∂t² + …,

an error of first order in τ. For smooth profiles the centred diffusion differences add errors of second order. If τ is reduced in proportion to 1/M, the expected recess is

L_M = L_∞ + A/M + O(1/M²).

Then L_{2M} − L_M ≈ −A/(2M), and successive changes halve. Combining two runs removes the leading error:

L_∞ ≈ 2L_{2M} − L_M.

If M alone is refined, the error due to τ stays, and small changes between runs can give false confidence.

A known solution checks the order directly. For k = 0 and constant V, take

c = N − (N − c_f)exp[−V(x − Vt)/D], L = Vt.

Both ∂c/∂t and D ∂²c/∂x² equal −(N − c_f)(V²/D)exp[−V(x − Vt)/D], so the diffusion equation holds. At x = Vt the concentration is c_f and D ∂c/∂x = (N − c_f)V, as required. The bath must follow c(0,t).

In dimensionless units with D = N = 1, K = 0.5, V0 = 1.1 and c_f = 0.6, the speed is 1.1/(1 + 1.2) = 0.5. Between t = 1 and t = 2 the front moves from 0.5 to 1. Its error falls from 3.3 × 10⁻⁴ with 20 cells and steps to 4.2 × 10⁻⁵ with 160 of each. The last observed order is 0.998. Here c is comparable with N, so storage in the liquid matters, which it hardly does in the slot below.

**A coupled slot**

Take round model parameters: h = 40 nm, an initial recess of 20 nm, and 90 min of etching with V0 = 10 nm/min. Let D = 1 µm²/s, k = 0.05 µm/s, c_b = 4.5, c_s = 5 and K = 10 mol/m³. The silicon densities are N = 66000 and N_o = 37000 mol/m³, of the rough size for dense films. The diffusivity is deliberately small, to make transport and redeposition visible; it is not a value for the acid. Here B = 0.001, and the steepest wall slope is about 0.05.

With five time steps per cell, the recess is:

20 cells: 569.51 nm
40 cells: 569.76 nm
80 cells: 569.89 nm
160 cells: 569.96 nm

The last two changes are 0.129 and 0.066 nm, which gives an order of 0.97. Extrapolation gives 2 × 569.957 − 569.891 = 570.02 nm. The estimated numerical error is thus about 0.5 nm with 20 cells and 0.07 nm with 160. These figures say nothing about errors in the rate laws.

A second algorithm keeps wall segments fixed, solves steady diffusion, and opens one new segment per step. Its extrapolated recess is also 570.02 nm. The net wall silicon is 104.31 pmol/m by the stretching cells and 104.32 pmol/m by the fixed segments. Both use the same thin-gap model, so their agreement supports the numerics, not the chemistry.

The silicon account of the finest run can be read in pmol per metre of slot width, since 1 (mol/m³)µm² = 1 pmol/m:

etched: 66000 × 0.04 × 0.54996 = 1451.9
net wall gain: 104.5
outflow: 1347.3
finally dissolved: 0.12

About 7% of the etched silicon is retained, net, by the walls. The account closes to a few parts in 10¹² of the etched amount. It also closes within 10⁻⁸ with 20 cells, where the recess is still wrong by half a nanometre. A closed account shows that silicon is conserved; it does not show that the front is resolved.

The non-conservative wall update, with 80 cells, misses 4.7 × 10⁻⁴ of the etched silicon. The sum derived above explains the size. The mouth term, with w_1 falling almost linearly to about −3.5 nm, gives roughly 3 × 10⁻⁴. The growth of the mean wall thickness to about 2.5 nm gives about 1.65 × 10⁻⁴ more, with the same sign.

**Where silica returns to the walls**

Diffusion across the final slot takes about L²/D = 0.3 s, far less than the etch time, so the concentration is nearly steady at each recess. For an almost constant gap, put θ = c − c_s and λ = √(Dh/2k). Then

θ″ = θ/λ², θ(0) = −δ, θ′(L) = NV/D,

with δ = c_s − c_b and c_f ≪ N. Write θ = −δ cosh(x/λ) + A_1 sinh(x/λ). The front condition gives

A_1 = [λNV/D + δ sinh(L/λ)]/cosh(L/λ).

Inserting this at x = L and using cosh² − sinh² = 1,

θ(L) = (λNV/D)tanh(L/λ) − δ/cosh(L/λ).

While θ is negative, θ″ is negative too, so the slope falls towards its positive value at the front. Hence θ rises along the slot, and saturation is first reached at the front. Setting θ(L) = 0 gives the onset recess

L* = λ asinh[Dδ/(λNV_s)], V_s = V0/(1 + c_s/K).

Here λ = 632 nm and V_s = 10/1.5 = 6.67 nm/min = 1.11 × 10⁻⁴ µm/s. The argument is 0.5/(0.632 × 66000 × 1.11 × 10⁻⁴) = 0.108, so L* = 68.1 nm. The full calculation gives 68.5 nm. When the argument is small, L* ≈ Dδ/(NV_s): k drops out, and a bath closer to saturation brings redeposition nearer to the mouth.

The wall at x records its whole exposure since the time t_x when the front passed, or since the start of the etch within the initial recess:

w(x,t) = (k/N_o)∫(c − c_s)dt′, from t_x to t.

Deep wall sees more silica but has been exposed for less time. The deposit therefore peaks inside the slot: 4.8 nm per wall at about 333 nm, where the gap is near 30 nm. Close to the mouth the gap has widened to 47 nm, and it returns to 40 nm at the front. The 39.7 nm of the last cell overstates the deposit there, because the swept-face update roughly doubles w in that cell; the converged gap at that position is about 39.86 nm. A single nitride-to-silica selectivity cannot describe a wall that is lost in one place and gained in another; the profile of w is needed.

**The fast-diffusion limit, and a warning it contains**

For large D the silica concentration stays near c_b, and the recess tends to

L = L0 + V0t/(1 + c_b/K) = 20 + 900/1.45 = 640.7 nm,

where L0 is the initial recess. With D = 100 µm²/s and 80 cells the calculation gives 639.6 nm. The front concentration is 4.55 mol/m³, below saturation, and the walls show no net deposit anywhere. Faster diffusion has replaced redeposition by wall loss. With the other parameters fixed, the deposit already vanishes between D = 8 and 10 µm²/s. A Stokes–Einstein estimate for a solute of radius 0.3 nm at 160 °C, with a viscosity of 1 to 10 mPa s, gives 100 to 1000 µm²/s. At such values, diffusion along one slot of this length does not cause redeposition in this model unless the concentration at the mouth is already close to c_s. The deposit of the D = 1 µm²/s example tests the scheme; it does not explain redeposition in real structures.

The loss in the first cell is 3.67 nm. Yet a wall held at the bath concentration would lose

ktδ/N_o = 0.05 × 5400 × 0.5/37000 µm = 3.65 nm,

and the slot is never less concentrated than the bath. The small excess is a discretization error. For nearly uniform w the wall update reduces to

w′ − w = τ(Δ′/Δ)k(c′ − c_s)/N_o,

because the reaction acts over the enlarged cell. Since Δ′/Δ = 1 + τV/L, the exposure time is overcounted by about

τ∫(V/L)dt = τ ln(L/L0).

With 400 steps this is ln(32)/400 = 0.9% of the etch time, which would give 3.68 nm. The estimate has the right sign and size. It is proportional to τ, but reducing τ alone does not remove the spatial error of the wall update. It also assumes nearly uniform w near the mouth, so it becomes poor as the initial recess approaches the final length of the first cell, here 8 nm.

**Choosing the setting**

Use the conservative wall update. Choose τ so that τV is small compared with the initial recess, not just with the final one. Then double M and halve τ together, at least twice. If successive changes in L halve, the last change estimates the remaining error of the finer run, and extrapolation is justified. If they do not, refine further before extrapolating.

Check the wall profile separately, since its errors need not follow those of the recess. Here the peak deposit with 160 cells is 0.5% below the extrapolated fixed-segment value. The diffusion added by the swept faces would flatten a peak in this way, though the runs do not isolate that cause.

No refinement repairs a model used outside its range. The treatment fails when B is not small, when the walls become steep, or when liquid flow carries appreciable silica. It also needs a known concentration in the plane of the mouth. The outflow must spread into the liquid outside, and this adds a resistance equal to an extra slot length of order h. For an isolated 40 nm slot with the bath concentration fixed 40 to 200 nm away, the extra length is 20 to 40 nm, comparable with L* itself. If silica accumulates in the trench outside, c_b must come from a trench calculation. A deposit that must first nucleate, or that dissolves at a different rate from the original wall, needs another wall law. The figures of the main runs are in the numerical output below.

Table of computed values

```
slot height 40.0 nm; initial recess 20.0 nm
etch time 90.0 min; V0 10.00 nm/min
diffusivity 1.00 um^2/s; wall constant 0.050 um/s
bath 4.50, saturation 5.00, K 10.00 mol/m^3
silicon density: nitride 66000, silica 37000 mol/m^3
thin-gap number B 0.00100; largest wall slope 0.0451
exact test: D 1.0, N 1.0, K 0.5, V0 1.10
exact test: V 0.50, front c 0.60, time 1 to 2
exact test: 20 cells, 20 steps, front error 3.3244e-04
exact test: 40 cells, 40 steps, front error 1.6734e-04
exact test: 80 cells, 80 steps, front error 8.3950e-05
exact test: 160 cells, 160 steps, front error 4.2045e-05
exact test orders 0.990 0.995 0.998
exact test largest balance defect 7.0e-14 of etched Si
slot: 20 cells, 100 steps, recess 569.5138 nm
slot: 40 cells, 200 steps, recess 569.7619 nm
slot: 80 cells, 400 steps, recess 569.8910 nm
slot: 160 cells, 800 steps, recess 569.9569 nm
slot front changes 0.2481 0.1291 0.0659 nm
slot observed orders 0.943 0.969
extrapolated recess 570.023 nm
fixed-segment recess 570.019 nm
extrapolated net wall silicon 104.311 pmol/m
fixed-segment net wall silicon 104.324 pmol/m
final etch rate 5.610 nm/min; front c 7.824 mol/m^3
silicon etched 1451.8863 pmol/m
silicon initially dissolved 0.003600 pmol/m
silicon finally dissolved 0.119357 pmol/m
silicon net gained by walls 104.4874 pmol/m
silicon net outflow 1347.2831 pmol/m
relative silicon defect -2.4e-12
non-conservative defect, 80 cells 4.651e-04
peak deposit 4.839 nm per wall at 333.1 nm
fixed-segment peak deposit 4.864 nm per wall
smallest gap 30.322 nm
profile: x 1.8 nm, c 4.507 mol/m^3, gap 47.096 nm
profile: x 144.3 nm, c 5.154 mol/m^3, gap 36.032 nm
profile: x 286.8 nm, c 5.972 mol/m^3, gap 30.677 nm
profile: x 429.2 nm, c 6.910 mol/m^3, gap 31.887 nm
profile: x 568.2 nm, c 7.813 mol/m^3, gap 39.714 nm
wall exchange length 632.46 nm
redeposition onset: scheme 68.467 nm
redeposition onset: formula 68.050 nm
fast diffusion 100.0 um^2/s: recess 639.648 nm
kinetic-limit recess 640.690 nm
fast diffusion: front c 4.5466 mol/m^3
fast diffusion: mouth wall change -3.672 nm
fast diffusion: net wall silicon -86.525 pmol/m
```
